# Formal Charge and Actual Charge in Three-Bonded GeTe

**Question.** In crystalline GeTe each atom has three short bonds to atoms of the other kind. Drawn as a Lewis structure, with three bonds and one lone pair on every atom, this gives germanium a formal charge of minus one and tellurium plus one. Yet tellurium attracts the bonding electrons more strongly, so the signs look reversed. Why does the structure assign them this way, and what charge do the atoms really carry?

**Answer.**

**The count behind the signs**

Formal charge compares the valence electrons an atom brings with those credited to it by a fixed rule. The atom is credited with all of its lone-pair electrons and with half of each bonding pair. If $V$ is the number of valence electrons of the free atom, $L$ the number of lone-pair electrons and $B$ the number of electrons in its bonds, the formal charge in units of the elementary charge $e$ is

$$F=V-L-\frac{B}{2}.$$

A positive value means that the atom is short of electrons. Germanium brings four valence electrons and tellurium six. With one lone pair and three bonds, each has $L=2$ and $B=6$, so

$$F_{\rm Ge}=4-2-3=-1,\qquad F_{\rm Te}=6-2-3=+1.$$

Nothing in this rule asks where the bonding electrons are. Each pair is cut in half whether it is shared evenly or sits almost wholly on tellurium. The formal charges therefore cannot respond to bond polarity, and their signs say nothing about which atom attracts electrons more strongly.

The signs come from the unequal contributions of the two atoms. Set aside one $s$ lone pair on each. Germanium then has two $p$ electrons and tellurium four, six in all, which fill three bonds. Two bonds can be made with one electron from each side. The third pair must be supplied, in this bookkeeping, by tellurium alone. When all three pairs are cut in half, germanium is credited with three electrons although it brought two, and tellurium with three although it brought four.

A thought experiment gives the formal charges a physical meaning. Begin with a network in which every atom has five valence electrons and a core of charge $+5$, with three evenly shared bonds and one lone pair per atom. All atoms are neutral. Now move one unit of core charge from every second atom to its neighbours, so that the cores become $+4$ and $+6$, and hold the electrons still. The $+4$ atoms now have charge $-1$ and the $+6$ atoms $+1$. These are the formal charges: they describe the new cores with the old, even distribution of electrons. When the electrons are released, they move toward the $+6$ cores. This first reduces both charges and, if it goes far enough, reverses them. The shift toward tellurium thus acts against the formal charges, and the actual charge depends on how far it goes.

**From equal shares to actual shares**

Let $p$ be the fraction of a bonding pair on tellurium minus the fraction on germanium. Suppose first that each bond lies entirely on its two atoms and each lone pair entirely on its own atom. The two fractions add to one and differ by $p$, so they are $(1+p)/2$ and $(1-p)/2$. A pair contains two electrons and therefore places $1+p$ electrons on tellurium and $1-p$ on germanium. For three equal bonds,

$$q_{\rm Ge}=4-2-3(1-p)=-1+3p,$$

$$q_{\rm Te}=6-2-3(1+p)=+1-3p.$$

The charges cancel, as they must in a neutral pair. Each bond moves $p$ electrons toward tellurium, measured from equal sharing.

Three values of $p$ mark out the range:

- At $p=0$ the bonds are evenly shared, and the actual charges in this model equal the formal ones.
- At $p=1/3$ both atoms are neutral: three shifts of one third of an electron cancel the formal charge.
- At $p=1$ all bonding electrons are on tellurium, and the charges are $+2$ on germanium and $-2$ on tellurium. These are the oxidation numbers, which give each whole pair to the more electronegative atom.

Formal charges and oxidation numbers are thus the two ends of one scale. A shift toward tellurium does not by itself make germanium positive. For $0<p<1/3$, germanium stays negative, though less so than its formal charge.

One can also draw a structure with no formal charges, with two bonds per atom, one lone pair on germanium and two on tellurium. Then $F_{\rm Ge}=4-2-2=0$ and $F_{\rm Te}=6-4-2=0$. It leaves germanium with six electrons around it instead of eight, and it does not show three equivalent short bonds.

**What sets the polarity**

The simplest model of one bond has one $p$ orbital on each atom, pointing along the bond. Take the two orbitals as orthogonal, and measure energy from the midpoint of their levels. The germanium level is at $+\Delta$ and the tellurium level at $-\Delta$, with $\Delta>0$ because tellurium binds its $p$ electrons more tightly. Choose the orbital signs so that the coupling is $-t$, with $t>0$. The Hamiltonian in the order Ge, Te is

$$H=\begin{pmatrix}\Delta&-t\\-t&-\Delta\end{pmatrix}.$$

Its eigenvalues are $\pm E$ with $E=\sqrt{\Delta^2+t^2}$. Two electrons occupy the lower state, at $-E$. The first row of its eigenvalue equation reads

$$(\Delta+E)\,c_{\rm Ge}-t\,c_{\rm Te}=0,
\qquad
\frac{c_{\rm Ge}}{c_{\rm Te}}=\frac{t}{E+\Delta}.$$

Normalization, $c_{\rm Ge}^2+c_{\rm Te}^2=1$, gives

$$c_{\rm Ge}^2=\frac{t^2}{t^2+(E+\Delta)^2}.$$

Since $t^2=E^2-\Delta^2=(E-\Delta)(E+\Delta)$, the denominator is $(E+\Delta)(E-\Delta+E+\Delta)=2E(E+\Delta)$. Therefore

$$c_{\rm Ge}^2=\frac{E-\Delta}{2E},\qquad
c_{\rm Te}^2=\frac{E+\Delta}{2E},$$

and the difference is

$$p=c_{\rm Te}^2-c_{\rm Ge}^2=\frac{\Delta}{\sqrt{\Delta^2+t^2}}.$$

The level difference pulls the pair toward tellurium, while the coupling favours even sharing. Neutrality requires $p=1/3$, hence $9\Delta^2=\Delta^2+t^2$ and $\Delta/t=1/\sqrt8\approx0.354$. A smaller ratio leaves germanium negative, a larger one makes it positive.

For the size of $\Delta$, unrestricted Hartree–Fock calculations of the free atoms in their triplet states, with the LANL2DZ basis and effective cores, give mean occupied $p$ levels of $-7.74$ eV for germanium and $-9.68$ eV for tellurium. Half the difference is $0.97$ eV. These are orbital energies at that level of theory, not measured ionization energies, but they support a round value $\Delta=1$ eV. The choice matters: half the difference of the measured first ionization energies, 7.90 and 9.01 eV, is only about 0.55 eV, which with $t=3$ eV would leave germanium at about $-0.45$. The near-cancellation found below in this model holds for $\Delta$ near 1 eV. With a round coupling $t=3$ eV,

$$p=\frac{1}{\sqrt{1+9}}=0.316,\qquad
q_{\rm Ge}=-1+3(0.316)=-0.05.$$

The three shifts together move almost one electron, and nearly all of the formal charge is gone. What remains is a small difference between two large terms, so its sign is sensitive to details. With $t=2.5$ eV instead, $p=0.371$ and $q_{\rm Ge}=+0.11$.

**The longer contacts in the crystal**

In the crystal each atom also has three longer contacts, roughly opposite the short bonds. If the bond angles are idealized to right angles and the $p$ orbitals couple only head-on, each axis becomes a separate chain with alternating couplings $t_1$ and $t_2$. Each cell of a chain has one orbital on each atom and two electrons, so $q_{\rm Ge}=-1+3p$ still holds, with $p$ now the average over the filled band.

For a wave with phase change $k$ per cell, the coupling $t$ is replaced by a complex number of squared size

$$|t_1+t_2e^{-ik}|^2=t_1^2+t_2^2+2t_1t_2\cos k.$$

The phase of the coupling does not alter the weights on the two atoms, so the two-orbital result applies at each $k$:

$$p=\frac{1}{2\pi}\int_{-\pi}^{\pi}
\frac{\Delta\,dk}{\sqrt{\Delta^2+t_1^2+t_2^2+2t_1t_2\cos k}}.$$

Put $k=2\theta$ and $\cos k=1-2\sin^2\theta$. With $A^2=\Delta^2+(t_1+t_2)^2$ and $m=4t_1t_2/A^2$, the root becomes $A\sqrt{1-m\sin^2\theta}$. The integrand is even in $k$, so twice the range from $0$ to $\pi$ suffices, and $dk=2\,d\theta$:

$$p=\frac{2\Delta}{\pi A}\int_0^{\pi/2}
\frac{d\theta}{\sqrt{1-m\sin^2\theta}}
=\frac{2\Delta}{\pi A}K(m),$$

where $K(m)$ is the complete elliptic integral of the first kind. At $t_2=0$ we have $m=0$ and $K=\pi/2$, which returns the single-bond formula.

Take rough distances of 2.8 Å and 3.2 Å, and assume, for illustration, that the coupling falls as the inverse square of distance. With $t_1=3$ eV,

$$t_2=3\left(\frac{2.8}{3.2}\right)^2=2.30\ {\rm eV}.$$

The formula gives $p=0.342$ and $q_{\rm Ge}=+0.03$. With $\Delta$ and $t_1$ held fixed and this assumed decay, the long contacts change the sign of the small net charge. The change is less than a tenth of an electron, and a steeper decay would alter it, so the sign in the real crystal cannot be read from this model.

It may seem odd that extra coupling makes the sharing less even. The two couplings add at $k=0$, where the local polarity is only $1/\sqrt{1+5.30^2}=0.19$. They oppose each other at $k=\pi$, where it rises to $1/\sqrt{1+0.70^2}=0.82$. For these parameters the gain near $k=\pi$ outweighs the loss elsewhere.

**A computed three-bond molecule**

The single-bond model assumes localized bonds. A Ge$_4$Te$_4$ cube, with the two elements alternating at the corners, allows this to be examined, because every atom has three neighbours of the other kind. Its edge was fixed at 2.8 Å without geometry optimization. The electronic structure was computed with the PBE functional and the LANL2DZ basis, whose effective cores leave four electrons on each germanium and six on each tellurium, 40 in all.

The 20 occupied orbitals were localized by the Pipek–Mezey method, which mixes them so as to concentrate each on as few atoms as possible. An orbital was called a bond if its second-largest atomic share exceeded 0.15, and a lone pair otherwise. This gave 12 bonds and 8 lone pairs, with three bonds and one lone pair at every atom. The Lewis count applied to these orbitals gives $-1$ for each germanium and $+1$ for each tellurium.

The same bond orbitals are far from evenly shared. On average 0.313 of a bond lies on its germanium atom and 0.667 on its tellurium atom, by Löwdin populations; the remaining 0.02 lies on other atoms. The polarity, from the unrounded shares, is $p=0.353$ (Boys localization gives the same count of bonds and lone pairs and $p=0.356$, falling to $0.325$ when a $d$ shell is added), and

$$-1+3(0.353)=+0.06.$$

The Löwdin charge from all occupied orbitals is $+0.03$. The two differ because the estimate leaves out bond tails on other atoms and the spreading of lone pairs. One calculation therefore yields both a formal charge of $-1$ and a Löwdin charge near zero. The sign of that small Löwdin charge depends on the basis: it becomes $-0.04$ with a $d$ shell on each atom and $-0.01$ with the SBKJC basis.

An atom in a molecule has no unique boundary, so its charge depends on how the density is divided. The Mulliken charge of germanium is $+0.14$. The Hirshfeld charge, which divides the density at each point in proportion to the free-atom densities, is $+0.08$ with Hartree–Fock free atoms and a coarse integration grid, and $+0.09$ with PBE free atoms and a finer grid. The Hirshfeld value also depends on the calculation:

- Hartree–Fock in place of PBE, at the same edge and basis, gives $+0.17$.
- Hartree–Fock with the edge lengthened to 3.0 Å gives $+0.25$.
- Hartree–Fock at 2.8 Å with a $d$ shell added to each atom gives $+0.13$.

All these Hirshfeld values are positive, but they run from +0.08 to +0.25, a spread about twice the PBE value. They support a small positive charge on germanium in this cube under the Hirshfeld division, not a precise one. Other divisions of the PBE density at 2.8 Å differ further: over LANL2DZ with and without a $d$ shell and SBKJC, natural populations give +0.23 to +0.26 and intrinsic atomic orbitals give between −0.02 and +0.03. The sign of so small a charge should therefore not be taken as settled.

**A dipole needs no atomic boundaries**

The diatomic molecule GeTe can be drawn with a triple bond and one lone pair on each atom, which gives the same formal charges. Put germanium at $z=0$ and tellurium at $z=2.35$ Å. Point charges of $-1$ and $+1$ at the nuclei would produce a dipole of

$$\mu_z=(-1)(0)+(+1)(2.35)=+2.35\ e\,\text{Å}.$$

With a $d$ shell added to the basis, PBE gives $-0.21\ e\,\text{Å}$ and Hartree–Fock $-0.38\ e\,\text{Å}$. These values move with the basis: def2-TZVP gives $-0.22$ and $-0.41\ e\,\text{Å}$, and a tighter $d$ shell gives $-0.23$ and $-0.43\ e\,\text{Å}$. The computed dipole has the opposite direction and roughly 9 to 18 percent of the size. Dividing it by the bond length would not give a pure atomic charge, because lone pairs displaced from their nuclei also contribute. It does show that charges of $-1$ and $+1$ at the nuclei misrepresent the electrostatics of this molecule.

**What the models leave out**

The distances used for the chain are rough values for crystalline GeTe; the couplings are round model parameters. The model omits mixing between $s$ and $p$ orbitals, sideways coupling and the departure of the angles from 90 degrees. The cube, for its part, lacks the long contacts. Neither determines the charge in the crystal to a few hundredths of an electron.

Some omitted effects can be sized. Spin–orbit coupling on tellurium, with a round constant of 0.5 eV, changes the germanium charge in the chain model by about $-0.005$. Thermal excitation at 400 K is negligible across the model's gap of 2.4 eV, but that gap is much larger than the real one, so the model cannot be used to estimate the number of thermally excited carriers in the material.

Real GeTe is also strongly $p$-type because germanium atoms are missing. A rough hole density of $5\times10^{20}$ cm$^{-3}$ and a volume of 54 Å$^3$ per GeTe pair give

$$(5\times10^{20})(54\times10^{-24})=0.027$$

holes per pair. That is about the size of the net charge in the chain model, though small beside the one-electron difference between formal and actual charge. Near a vacancy the bonding itself changes, and this average says nothing about the local charges there.

The three-bond drawing is therefore sound as a count of bonds and lone pairs. Its $-1$ and $+1$ record what equal sharing would leave on each atom. Electrostatic estimates need the actual density, in which the shift toward tellurium roughly cancels the formal charge: the germanium charges reported here, with $\Delta=1$ eV and round couplings in the models and fixed geometries for the cube, lie between about −0.05 and +0.26.
